Logarithmic silicon pit beneath an expanding oxide void

STATEMENT

A circular void opens in an oxide film of thickness h on flat silicon. Its radius ρ grows from a core radius r₀ to a final radius R. At the perimeter the oxide is removed by

Si + SiO₂ → 2 SiO(g),

and the silicon for this reaction is drawn uniformly from the open floor of the void. Let n_ox be the number of SiO₂ formula units per volume of oxide, n_Si the number of atoms per volume of silicon, and β = n_ox/n_Si. The depth z is measured downwards from the original silicon surface, and r is the distance from the void centre. Then

z(r) = 2βh ln(R/r) for r₀ ≤ r ≤ R, (1)
z(r) = 2βh ln(R/r₀) for 0 ≤ r ≤ r₀. (2)

The depth averaged over the floor area πR² is

⟨z⟩ = βh (1 − r₀²/R²), (3)

which tends to βh for a vanishing core, r₀ → 0.

PREMISES

(a) The void stays circular and concentric, and its radius never decreases. The oxide has uniform thickness and a vertical wall.
(b) Each SiO₂ unit removed consumes one silicon atom, as the reaction prescribes. All the SiO formed leaves the surface.
(c) The silicon comes from the open floor of the same void, in equal amounts per unit of projected area. No other process adds or removes silicon. This is the sense in which the void is isolated.
(d) When the radius is r₀, the core floor is flat and lies at z = 0. Silicon still covered by oxide also lies at z = 0.
(e) Depth and radius are treated as continuous variables.

WORKED CASE

Take a void of final radius R = 100 nm that starts from a core of radius r₀ = 5 nm. The model film has an assumed thickness h = 2 nm. The assumed densities are n_ox = 2.2 × 10²² cm⁻³ and n_Si = 5 × 10²² cm⁻³, so β = 0.440. The depths below are results of this model.

Depth scale 2βh: 1.76 nm
Depth of the flat core floor, r ≤ r₀: 5.27 nm
Depth at r = 20 nm: 2.83 nm
Depth at r = 50 nm: 1.22 nm
Depth at the perimeter, r = R: 0
Mean depth from (3): 0.8778 nm
Mean depth for a vanishing core: 0.8800 nm

FIRST DERIVATION: THE HISTORY OF ONE POINT

Let the void radius increase from ρ to ρ + dρ. To first order in dρ, the oxide removed has volume 2πρh dρ and contains 2πρh n_ox dρ formula units. By premise (b) the same number of silicon atoms is consumed.

These atoms come uniformly from a floor of area πρ². If the floor sinks by dz, it gives up πρ² n_Si dz atoms. Equating the two numbers gives

πρ² n_Si dz = 2πρh n_ox dρ,
dz = 2βh dρ/ρ. (4)

The perimeter grows as ρ and the floor area as ρ². Equal radial advances therefore lower the floor by amounts proportional to 1/ρ.

Now follow a fixed point at distance r from the centre, with r₀ < r < R. Until the perimeter reaches it, the point is covered and its depth is zero. It is uncovered at ρ = r and then sinks according to (4) until ρ = R. Hence

z(r) = 2βh ∫ from r to R of dρ/ρ = 2βh ln(R/r),

which is (1). A point with r < r₀ is open from the start. Its integral begins at ρ = r₀ and gives (2). The two expressions agree at r = r₀, and (1) gives zero at r = R.

For the mean depth, integrate over the floor. The core contributes

πr₀² · 2βh ln(R/r₀).

The ring outside it contributes

∫ from r₀ to R of 2πr · 2βh ln(R/r) dr
= 2πβh [r² ln(R/r) + r²/2] taken from r₀ to R
= 2πβh [R²/2 − r₀²/2 − r₀² ln(R/r₀)].

In the sum the logarithms cancel, leaving a pit volume πβh(R² − r₀²). Division by πR² gives (3).

SECOND DERIVATION: RADIAL MOMENTS OF THE PIT

This route finds the whole profile from integral balances, without following the depth of any point. For k = 0, 1, 2, … define the moments

M_k = ∫ z(r) r²ᵏ 2πr dr,

taken over the void floor. M₀ is the pit volume.

During an advance dρ the volume of silicon removed is dV = 2πβhρ dρ. It is drawn uniformly from a disc of radius ρ, over which the average of r²ᵏ is

(1/πρ²) ∫ from 0 to ρ of r²ᵏ 2πr dr = ρ²ᵏ/(k + 1).

The moment therefore grows by

dM_k = [ρ²ᵏ/(k + 1)] 2πβhρ dρ.

All moments vanish at ρ = r₀. Integration up to ρ = R gives

M_k = πβh (R²ᵏ⁺² − r₀²ᵏ⁺²)/(k + 1)². (5)

For k = 0 this is the pit volume πβh(R² − r₀²), and division by πR² gives (3) at once.

To recover the profile, set u = r²/R² and c = r₀²/R², with 0 < c < 1. Since 2πr dr = πR² du, the definition of M_k and (5) give

∫ from 0 to 1 of uᵏ z du = βh (1 − cᵏ⁺¹)/(k + 1)². (6)

For any b > 0, integration by parts gives

∫ from 0 to b of uᵏ ln(b/u) du
= [uᵏ⁺¹ ln(b/u)/(k + 1)] taken from 0 to b + ∫ from 0 to b of uᵏ/(k + 1) du
= bᵏ⁺¹/(k + 1)². (7)

The bracket vanishes at both ends. Use (7) with b = 1 and subtract the same formula with b = c. The right side of (6) is then seen to be the set of moments of the function

f(u) = βh ln(1/u) for c ≤ u ≤ 1,
f(u) = βh [ln(1/u) − ln(c/u)] = βh ln(1/c) for 0 < u < c.

Set f(0) = βh ln(1/c), which makes f continuous on the closed interval from 0 to 1.

It remains to show that z equals f. Let z be continuous, and put g = z − f. Every moment ∫ uᵏ g du is zero, so the integral of g times any polynomial is zero. By the Weierstrass approximation theorem, polynomials p can be chosen that converge uniformly to g on the interval. Then ∫ g² du is the limit of ∫ p g du, which is zero. A continuous function whose square integrates to zero vanishes everywhere, so z = f.

Finally, ln(1/u) = 2 ln(R/r) and ln(1/c) = 2 ln(R/r₀). The function f is therefore the profile (1) and (2). At a fixed r > 0, formula (1) holds for every r₀ < r and does not contain r₀, so it persists as r₀ → 0.

WHAT EACH ROUTE ASSUMES

Both routes use premises (a) to (e).

The first route applies the uniform supply point by point: at each instant all open parts of the floor sink at the same rate. It also needs the moment at which each point is uncovered, which premise (a) fixes as ρ = r. Continuity of the profile then follows from the integral.

The second route applies the uniform supply through the disc averages of r²ᵏ for all k. It assumes in addition that the final profile depends on r alone and is continuous for r₀ > 0. These two properties allow the moments to determine the depth at every point.

The mean depth needs less than the profile. The balance for k = 0 counts atoms and does not use their place of origin within the floor. Equation (3) therefore remains true for a non-uniform supply, provided that all the silicon still comes from the floor of the void.

CONSEQUENCES

Growth law. Time does not enter (4). Two voids with the same r₀, R, h and β have the same pit, whatever the time dependence of their radii.

Slope. Outside the core, dz/dr = −2βh/r. In the worked case the magnitude of the slope is 0.352 just outside the core and 0.0176 at the perimeter.

Share of the core. The silicon taken from beneath the initial core, divided by all the silicon taken, is

2r₀² ln(R/r₀)/(R² − r₀²).

In the worked case this is 1.50 %.

Vanishing core. As r₀ → 0 the central depth (2) grows without bound, while the mean depth tends to βh. In this limit the depth exceeds its mean where 2 ln(R/r) > 1, that is, for r < R e^(−1/2). This region covers a fraction 1/e of the floor, or 36.8 %.